# The Confining Field at a GaN Channel and Its First Corrections: verification in Python

```python
"""Field that confines the electron gas at an AlGaN/GaN interface.
Result under test: F_s = e n_s / eps just inside the GaN, if n_s electrons
per area lie below the interface and the field vanishes deeper down.
z: depth below the interface (nm); F > 0 points into the buffer.
Energies in eV, sheet densities in nm^-2 (1e13 cm^-2 = 0.1 nm^-2).
Electron energy slope dV/dz in eV/nm equals the field F in V/nm.
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

Q = const.e / const.epsilon_0 * 1e9       # e^2/eps0 in eV nm
TO_MV_CM = 10.0                           # V/nm to MV/cm
TO_CM2 = 1e14                             # nm^-2 to cm^-2
n_s = 0.1
eps_r = 10.0
eps_low, eps_high = 8.9, 10.4
mass = 0.2
band_step = 0.4
barrier_nm = 20.0
n_pol = 0.13
gap = 3.4
breakdown = 3.3                           # MV/cm, rough
hb2m = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18
dos = 1 / (2 * np.pi * hb2m)              # states per eV nm^2, with spin


def sheet_energy(z, positions, charges):
    """Electron energy from infinite sheets; charges signed, in e/nm^2."""
    distance = np.abs(np.atleast_1d(z)[:, None] - np.asarray(positions))
    return Q / (2 * eps_r) * distance @ np.asarray(charges)


def slope(z, positions, charges, step=0.01):
    upper = sheet_energy(z + step / 2, positions, charges)
    lower = sheet_energy(z - step / 2, positions, charges)
    return (upper - lower) / step


# Formula from the pillbox argument, evaluated in SI units
field_formula = (n_s * 1e18 * const.e / (eps_r * const.epsilon_0)) * 1e-8

# Coulomb's law summed over rings of a charged plane, at two heights
for height in (1.0, 5.0):
    ring_sum = quad(lambda r: r * height / (r*r + height**2)**1.5,
                    0, np.inf)[0]
    coulomb_field = Q * n_s / (2 * eps_r) * ring_sum
    sheet_field = slope(height, [0.0], [n_s])[0]
    assert abs(coulomb_field / sheet_field - 1) < 1e-6

# Interface field for different profiles and places of the positive charge
depth = np.arange(0.05, 30, 0.1)
profiles = [np.exp(-depth / 2), (depth < 5).astype(float),
            depth**2 * np.exp(-depth / 0.8)]
for profile in profiles:
    electrons = -n_s * profile / profile.sum()
    share = slope(0.01, depth, electrons)[0] * TO_MV_CM
    assert abs(share / field_formula - 0.5) < 1e-6
    for place in (-barrier_nm, 0.0):
        positions = np.append(depth, place)
        charges = np.append(electrons, n_s)
        top = slope(0.01, positions, charges)[0] * TO_MV_CM
        deep = slope(40.0, positions, charges)[0] * TO_MV_CM
        assert abs(top / field_formula - 1) < 1e-6
        assert abs(deep) < 1e-6


def solve_gas(temperature, dz=0.1, box=20.0):
    """Self-consistent Hartree subbands; hard walls at -5 nm and at box."""
    kT = const.k * temperature / const.e
    z = (np.arange(-round(5 / dz), round(box / dz)) + 0.5) * dz
    fixed_z = [-barrier_nm, 0.0]
    fixed_q = [n_s - n_pol, n_pol]
    fixed = sheet_energy(z, fixed_z, fixed_q) + band_step * (z < 0)
    kernel = -Q / (2 * eps_r) * np.abs(z[:, None] - z) * dz
    density = np.where(z > 0, z**2 * np.exp(-z / 0.8), 0.0)
    density *= n_s / (density.sum() * dz)
    kinetic = hb2m / dz**2
    off_diagonal = -kinetic * np.ones(len(z) - 1)
    residual = 1.0
    for _ in range(1000):
        potential = fixed + kernel @ density
        levels, waves = eigh_tridiagonal(2 * kinetic + potential,
                                         off_diagonal, select='i',
                                         select_range=(0, 11))

        def filling(mu):
            return dos * kT * np.logaddexp(0, (mu - levels) / kT)

        mu = brentq(lambda x: filling(x).sum() - n_s,
                    levels[0] - 1, levels[0] + 1, xtol=1e-13)
        new_density = waves**2 @ filling(mu) / dz
        residual = np.abs(new_density - density).sum() * dz / n_s
        if residual < 1e-7:
            break
        density = density + 0.05 * (new_density - density)
    assert residual < 1e-6
    positions = np.append(z, fixed_z)
    charges = np.append(-density * dz, fixed_q)
    inside = z > 0
    n_gan = density[inside].sum() * dz
    local = slope(z[inside], positions, charges, dz / 2)
    ends = sheet_energy(np.array([0.0, box]), positions, charges)
    return {
        'top': slope(dz / 4, positions, charges, dz / 10)[0] * TO_MV_CM,
        'barrier': slope(-10.0, positions, charges)[0] * TO_MV_CM,
        'mean': (local @ density[inside]) * dz / n_gan * TO_MV_CM,
        'n_gan': n_gan,
        'depth': (z[inside] @ density[inside]) * dz / n_gan,
        'rise': ends[1] - ends[0],
        'fermi': mu - levels[0],
        'lowest': filling(mu)[0] / n_s,
        'kT': kT}


room = solve_gas(300.0)
hot = solve_gas(450.0)
fine = solve_gas(300.0, dz=0.05)
long_box = solve_gas(300.0, box=30.0)

for gas in (room, hot, fine, long_box):
    expected = field_formula * gas['n_gan'] / n_s
    assert abs(gas['top'] / expected - 1) < 1e-6
    assert abs(gas['mean'] / (gas['top'] / 2) - 1) < 1e-6
    rise_formula = gas['top'] / TO_MV_CM * gas['depth']
    assert abs(gas['rise'] / rise_formula - 1) < 1e-6
    assert 1.5 < gas['top'] < 2.5
barrier_formula = Q * (n_s - n_pol) / eps_r * TO_MV_CM
assert abs(room['barrier'] / barrier_formula - 1) < 1e-6
assert abs(fine['top'] / room['top'] - 1) < 0.01
assert abs(fine['depth'] / room['depth'] - 1) < 0.03
assert abs(long_box['top'] / room['top'] - 1) < 0.01
assert abs(hot['top'] / room['top'] - 1) < 0.03
assert room['rise'] < gap and hot['rise'] < gap

# Ionized buffer acceptors: find the width from summed charge slices
acceptors = 1e-5                         # nm^-3, equals 1e16 cm^-3
bending = 2.5                            # V


def acceptor_rise(width):
    slices = (np.arange(2000) + 0.5) * width / 2000
    positions = np.append(slices, 0.0)
    charges = np.append(-np.full(2000, acceptors * width / 2000),
                        acceptors * width)
    ends = sheet_energy(np.array([0.0, width]), positions, charges)
    return ends[1] - ends[0]


width = brentq(lambda w: acceptor_rise(w) - bending, 10, 5000)
n_dep = np.sqrt(2 * eps_r * acceptors * bending / Q)
assert abs(acceptors * width / n_dep - 1) < 1e-4
field_dep = Q * n_dep / eps_r * TO_MV_CM

field_low = field_formula * eps_r / eps_high
field_high = field_formula * eps_r / eps_low
assert round(field_low) == round(field_formula) == round(field_high) == 2

print(f"electron sheet density: {n_s * TO_CM2:.1e} cm^-2")
print(f"relative permittivity: {eps_r:.1f}")
print(f"sheet charge: {n_s * const.e * 1e20:.3f} uC/cm2")
print(f"interface field e n_s/eps: {field_formula:.2f} MV/cm")
print(f"same field in SI: {field_formula * 1e8:.2e} V/m")
print(f"field to one figure: {field_formula:.0f} MV/cm")
print(f"field per 1e12 cm^-2: {field_formula / 10:.3f} MV/cm")
print(f"half, from electrons alone: {field_formula / 2:.2f} MV/cm")
print(f"field at permittivity {eps_low}: {field_high:.2f} MV/cm")
print(f"field at permittivity {eps_high}: {field_low:.2f} MV/cm")
print(f"effective mass: {mass:.2f} m_e")
print(f"conduction-band step: {band_step:.2f} eV")
print(f"barrier thickness: {barrier_nm:.0f} nm")
print(f"interface polarization charge/e: {n_pol * TO_CM2:.1e} cm^-2")
print(f"field in barrier: {room['barrier']:.2f} MV/cm")
for name, gas in (("300 K", room), ("450 K", hot)):
    print(f"{name}: interface field: {gas['top']:.3f} MV/cm")
    print(f"{name}: mean field in GaN gas: {gas['mean']:.3f} MV/cm")
    print(f"{name}: share in barrier: {100*(1-gas['n_gan']/n_s):.2f} %")
    print(f"{name}: mean depth in GaN: {gas['depth']:.2f} nm")
    print(f"{name}: band rise across gas: {gas['rise']:.3f} eV")
    print(f"{name}: Fermi level above subband 1: {gas['fermi']:.3f} eV")
    print(f"{name}: thermal energy kT: {gas['kT']:.4f} eV")
    print(f"{name}: share in subband 1: {100 * gas['lowest']:.1f} %")
print(f"fine grid: interface field: {fine['top']:.3f} MV/cm")
print(f"fine grid: mean depth: {fine['depth']:.2f} nm")
print(f"30 nm box: interface field: {long_box['top']:.3f} MV/cm")
print(f"30 nm box: mean depth: {long_box['depth']:.2f} nm")
print(f"rough GaN band gap: {gap:.1f} eV")
print(f"rough GaN breakdown field: {breakdown:.1f} MV/cm")
print(f"interface/breakdown field: {field_formula / breakdown:.2f}")
print(f"buffer acceptors: {acceptors * 1e21:.1e} cm^-3")
print(f"buffer band bending: {bending:.1f} V")
print(f"depletion width: {width:.0f} nm")
print(f"depletion charge/e: {n_dep * TO_CM2:.2e} cm^-2")
print(f"field of acceptor charge alone: {field_dep:.3f} MV/cm")
print(f"its ratio to e n_s/eps: {100 * field_dep / field_formula:.1f} %")
print("all assertions hold")
```

Output:

```
electron sheet density: 1.0e+13 cm^-2
relative permittivity: 10.0
sheet charge: 1.602 uC/cm2
interface field e n_s/eps: 1.81 MV/cm
same field in SI: 1.81e+08 V/m
field to one figure: 2 MV/cm
field per 1e12 cm^-2: 0.181 MV/cm
half, from electrons alone: 0.90 MV/cm
field at permittivity 8.9: 2.03 MV/cm
field at permittivity 10.4: 1.74 MV/cm
effective mass: 0.20 m_e
conduction-band step: 0.40 eV
barrier thickness: 20 nm
interface polarization charge/e: 1.3e+13 cm^-2
field in barrier: -0.54 MV/cm
300 K: interface field: 1.657 MV/cm
300 K: mean field in GaN gas: 0.829 MV/cm
300 K: share in barrier: 8.43 %
300 K: mean depth in GaN: 2.35 nm
300 K: band rise across gas: 0.390 eV
300 K: Fermi level above subband 1: 0.101 eV
300 K: thermal energy kT: 0.0259 eV
300 K: share in subband 1: 84.6 %
450 K: interface field: 1.654 MV/cm
450 K: mean field in GaN gas: 0.827 MV/cm
450 K: share in barrier: 8.59 %
450 K: mean depth in GaN: 2.56 nm
450 K: band rise across gas: 0.423 eV
450 K: Fermi level above subband 1: 0.093 eV
450 K: thermal energy kT: 0.0388 eV
450 K: share in subband 1: 80.2 %
fine grid: interface field: 1.657 MV/cm
fine grid: mean depth: 2.36 nm
30 nm box: interface field: 1.657 MV/cm
30 nm box: mean depth: 2.51 nm
rough GaN band gap: 3.4 eV
rough GaN breakdown field: 3.3 MV/cm
interface/breakdown field: 0.55
buffer acceptors: 1.0e+16 cm^-3
buffer band bending: 2.5 V
depletion width: 526 nm
depletion charge/e: 5.26e+11 cm^-2
field of acceptor charge alone: 0.095 MV/cm
its ratio to e n_s/eps: 5.3 %
all assertions hold
```
